# Why Clausius-Mossotti overestimates the permittivity of LaAlO3

**Question**

I am working on an exercise about high-permittivity gate dielectrics. It gives static ion polarisabilities of 6.07 Å$^3$ for La, 0.79 Å$^3$ for Al and 2.01 Å$^3$ for O, and a volume of 54.4 Å$^3$ per LaAlO$_3$ formula unit. I am to show that the Clausius-Mossotti relation gives a relative permittivity near 400, although the measured value is roughly 24.

I can put numbers into the formula, but I don't understand the outcome. Are the polarisabilities wrong by a factor of more than ten? Is the local field wrong? And how can a formula built from such ordinary numbers miss by so much?

**Answer**

The arithmetic does lead to about 400, but the polarisabilities need not be wrong by anything like a factor of ten. To see why, derive the relation and watch where a small denominator appears.

**The local field**

I use Gaussian units, in which polarisability is a volume and $\mathbf D=\mathbf E+4\pi\mathbf P=\varepsilon\mathbf E$. The permittivity $\varepsilon$ is then the same number as the relative permittivity in SI. The given polarisabilities are static: each lumps together the distortion of the electron cloud and the displacement of the ion.

An ion responds to the field of everything except itself. Draw a sphere around it, large compared with the ion spacing, and treat the material outside as a continuum with uniform polarisation $P$. The outward normal of that continuum points towards the centre of the sphere, so the cavity wall carries the surface charge density $-P\cos\theta$, with $\theta$ measured from the direction of $\mathbf P$. A charge element $\sigma\,dA$ on the wall produces at the centre a field component $-\sigma\cos\theta\,dA/R^2$ along $\mathbf P$. With $dA=2\pi R^2\sin\theta\,d\theta$ the total is

$$
E_{\rm wall}=2\pi P\int_0^\pi\cos^2\theta\,\sin\theta\,d\theta=\frac{4\pi}{3}P .
$$

The dipoles inside the sphere remain. For equal dipoles along $z$, their field at the centre along $z$ is proportional to $\sum(3z^2-r^2)/r^5$. If the surroundings of the ion have cubic symmetry, $x^2$, $y^2$ and $z^2$ have equal sums over each shell, and the total vanishes. Then

$$
E_{\rm loc}=E+\frac{4\pi}{3}P .
$$

The factor can be checked without a cavity. In a wide slab polarised in its plane the macroscopic field $E$ is zero, so a direct sum over a simple cubic lattice of dipoles should give the second term alone. The sum gives 4.1888 in units of $P$, which agrees with $4\pi/3$.

I assume for now that every ion in LaAlO$_3$ sees this field. The non-cubic surroundings of the oxygen ions spoil this assumption, and I return to it below.

**From the local field to the permittivity**

Let $V$ be the volume per formula unit and add the polarisabilities:

$$
\alpha=\alpha_{\rm La}+\alpha_{\rm Al}+3\alpha_{\rm O}
=6.07+0.79+3(2.01)=12.89\ \text{Å}^3 .
$$

The dipole moment per volume is

$$
P=\frac{\alpha}{V}\left(E+\frac{4\pi}{3}P\right).
$$

Define $x=4\pi\alpha/(3V)$ and collect the terms in $P$:

$$
(1-x)P=\frac{\alpha}{V}E .
$$

Since $4\pi\alpha/V=3x$,

$$
\varepsilon=1+\frac{4\pi P}{E}=1+\frac{3x}{1-x}=\frac{1+2x}{1-x}.
$$

From this, $\varepsilon-1=3x/(1-x)$ and $\varepsilon+2=3/(1-x)$. Their ratio is the Clausius-Mossotti relation,

$$
\frac{\varepsilon-1}{\varepsilon+2}=x .
$$

The numbers are

$$
x=\frac{4.1888\times12.89}{54.4}=0.99253,\qquad 1-x=0.00747,
$$

$$
\varepsilon=\frac{1+2(0.99253)}{0.00747}\approx400 .
$$

This is the result you were asked to show. It is about 17 times the measured value.

The quantity $x$ is a feedback fraction. A polarisation $P$ adds $4\pi P/3$ to the local field, and this extra field induces a further polarisation $xP$. For $0<x<1$ the rounds add up to $1+x+x^2+\dots=1/(1-x)$. If you left out the feedback by setting $E_{\rm loc}=E$, you would find $\varepsilon=1+3x=3.98$. Within this model, nearly all of the 400 comes from feedback that returns more than 99% of itself in each round.

**How firm is the 400?**

Take the logarithm of $\varepsilon$ and differentiate:

$$
\frac{d\ln\varepsilon}{dx}=\frac{2}{1+2x}+\frac{1}{1-x}
=\frac{3}{(1+2x)(1-x)} .
$$

At fixed volume $d\ln x=d\ln\alpha$, so multiply by $x$. Then insert $x=(\varepsilon-1)/(\varepsilon+2)$, $1-x=3/(\varepsilon+2)$ and $1+2x=3\varepsilon/(\varepsilon+2)$:

$$
\frac{d\ln\varepsilon}{d\ln\alpha}
=\frac{3x}{(1+2x)(1-x)}
=\frac{(\varepsilon-1)(\varepsilon+2)}{3\varepsilon}.
$$

For $\varepsilon$ close to 1 this tends to $\varepsilon-1$, and the formula is forgiving. For large $\varepsilon$ it grows as $\varepsilon/3$. It is 8.3 at $\varepsilon=24$ and about 133 at the nominal prediction, where a relative error in $\alpha$ is magnified more than a hundredfold, as long as the error is small enough for a linear estimate.

Even the rounding of your inputs matters. Let each ion polarisability vary by $\pm0.005$ Å$^3$ and the volume by $\pm0.05$ Å$^3$. The prediction then runs from 289 to 646. "Near 400" is therefore a nominal value, not one known to three digits. The conclusion that the prediction is far too high survives, because the whole range lies far above 24.

The formula diverges at $x=1$, that is, at the volume

$$
V_c=\frac{4\pi}{3}\alpha=53.99\ \text{Å}^3 ,
$$

which is just 0.75% below the volume you were given. Below $V_c$ each round of feedback is larger than the last and the series has no finite sum.

**How wrong are the polarisabilities?**

Run the relation backwards. For $\varepsilon=24$,

$$
x=\frac{23}{26}=0.8846,\qquad
\alpha=\frac{3Vx}{4\pi}=\frac{54.4\times0.8846}{4.1888}=11.49\ \text{Å}^3 .
$$

This is 10.9% below the tabulated sum. So an 11% change in the input accounts for a factor of 17 in the output.

You can make a formal split into electronic and ionic parts. Take a rough electronic permittivity of 4, the response when the ions have no time to move. The same relation gives $x=3/6$ and an electronic polarisability of 6.49 Å$^3$. Holding that part fixed, the ionic remainder is

- 5.00 Å$^3$ if the static permittivity is to be 24;
- 6.40 Å$^3$ if the total is the tabulated 12.89 Å$^3$.

An ionic part larger by 28% raises the ionic contribution to $\varepsilon$ from 20 to almost 400. The split assumes that both responses are local and additive, so it illustrates the amplification and does not measure the ionic motion.

**Would the correct local field repair it?**

It is a reasonable suspicion. In the cubic perovskite structure La and Al have cubic surroundings, but each oxygen has its two Al neighbours on a single line. The fields at the oxygen sites therefore differ, and the oxygen dipoles become unequal. The cancellation found above for equal dipoles then fails at La and Al too, so their fields also change. Keep the point dipoles and the same polarisabilities, and write for site $i$

$$
\frac{p_i}{\alpha_i}=F+\frac1V\sum_jS_{ij}p_j,
\qquad F=E+\frac{4\pi}{3}P .
$$

Here $S_{ij}/V$ is the field at site $i$, along the polarisation, from unit dipoles on sublattice $j$ inside the large sphere. Mirror planes of the cubic structure remove the perpendicular components. For Al and an oxygen displaced from it along the field, $S=30.08$. For each of the two oxygens displaced across the field, $S=-15.04$. The positive value is the head-to-tail arrangement, in which dipoles reinforce each other.

With $M_{ij}=\delta_{ij}/\alpha_i-S_{ij}/V$ the equations read $\sum_jM_{ij}p_j=F$. Solving and adding the dipoles gives

$$
P=\frac{\alpha_{\rm eff}}{V}F,\qquad
\alpha_{\rm eff}=\sum_{ij}(M^{-1})_{ij}.
$$

The earlier algebra then holds with $\alpha_{\rm eff}$ in place of $\alpha$. The lowest eigenvalue of $M$ is positive (0.0132 Å$^{-3}$), so the Cauchy-Schwarz inequality applies to any trial vector $v$:

$$
\Big(\sum_iv_i\Big)^2\le\alpha_{\rm eff}\sum_{ij}v_iM_{ij}v_j .
$$

Choose $v_i=\alpha_i$. The left side is $\alpha^2$. On the right, the diagonal part of $M$ gives $\sum_i\alpha_i^2/\alpha_i=\alpha$. The part with $S$ vanishes: the three Al-O terms add to $30.08-2(15.04)=0$, the La-O and O-O terms cancel in the same way as $-8.668+2(4.334)=0$, and the remaining pairs have $S=0$ by cubic symmetry. Hence $\alpha^2\le\alpha_{\rm eff}\,\alpha$, or

$$
\alpha_{\rm eff}\ge\alpha .
$$

The proof needs $M$ positive definite and three equal, isotropic oxygen polarisabilities. Under these conditions unequal site fields can't lower the effective polarisability, so they can't lower the permittivity either as long as $x$ stays below 1. The margin is thin: $M$ loses positivity if all polarisabilities are about 3.4% larger, and the bound then no longer holds. Here they give $\alpha_{\rm eff}=14.64$ Å$^3$ and $x=1.127$, beyond the divergence. The formula then returns $\varepsilon=-25.6$, which is not a usable permittivity. Within the rounding of the inputs $\alpha_{\rm eff}$ runs from about 14.5 to 14.9 Å$^3$ and this formal $\varepsilon$ from about $-29$ to $-23$, while $x$ stays above 1 throughout. At $E=0$ the energy per cell is

$$
U=\frac12\sum_{ij}p_i\left(M_{ij}-\frac{4\pi}{3V}\right)p_j ,
$$

and the matrix in brackets has a negative eigenvalue, $-0.0106$ Å$^{-3}$. The model can lower its energy by polarising without any applied field, so the unpolarised state is unstable. This is a verdict on the model with these inputs, not a prediction that LaAlO$_3$ polarises spontaneously.

**What this means for the real material**

These estimates do not single out one cause. The tabulated polarisabilities may be too large for this crystal by a modest amount (about 11% with the Lorentz field at every site, about 13% if all are scaled down together in the site-resolved model), and the model itself is doubtful because it treats each ion as a point dipole with a fixed polarisability of its own. Real ions are extended and overlap, and their static displacement is a collective lattice motion in which short-range forces compete with dipole fields. A reliable calculation needs the electronic response and the polar vibrations of the actual crystal. I have not computed how much of the discrepancy each of these effects explains.

Thermal expansion shows how delicate the number is. Heating by 100 K, with a rough linear expansion coefficient of $10^{-5}$ K$^{-1}$, increases the volume to 54.563 Å$^3$. With the polarisabilities held fixed, the model permittivity falls from 400 to 285. That is the model's sensitivity, not an observed temperature dependence. The real crystal is also slightly rhombohedral at room temperature, and a gate film may be amorphous; neither is treated here.

For a gate stack the error has a direct cost. At fixed film thickness, the equivalent oxide thickness of the dielectric layer is proportional to $1/\varepsilon$. Using 400 instead of 24 would understate that layer's contribution by a factor of about 17, before any interfacial layer is counted.

So treat a Clausius-Mossotti estimate with caution when $x$ is close to 1. At $\varepsilon=24$, a 10% accuracy in $\varepsilon$ already requires the total polarisability to about 1.2%. The numerical output below lists the values used here.

## Numbers as computed

```
La polarisability: 6.07 A^3
Al polarisability: 0.79 A^3
O polarisability: 2.01 A^3
Volume per formula unit: 54.4 A^3
Measured permittivity (rough input): 24
Total polarisability: 12.89 A^3
Feedback fraction x: 0.99253
1 - x: 0.00747
Clausius-Mossotti permittivity: 399.5
Ratio to measured: 16.6
Permittivity without local field: 3.98
Lowest permittivity within rounding: 289
Highest permittivity within rounding: 646
Sensitivity at nominal value: 133.5
Sensitivity at measured value: 8.31
Critical volume: 53.99 A^3
Critical volume below actual by: 0.75 %
x needed for measured value: 0.8846
Polarisability needed: 11.49 A^3
Needed reduction of total: 10.9 %
Electronic permittivity (rough input): 4
Electronic polarisability: 6.49 A^3
Ionic part needed for measured value: 5.00 A^3
Ionic part implied by given total: 6.40 A^3
Excess of ionic part: 28 %
Linear expansion (rough input): 1.0e-05 1/K
Temperature rise: 100 K
Volume after heating: 54.563 A^3
Model permittivity after heating: 285
Lorentz factor from slab sum: 4.1888
4 pi / 3: 4.1888
Site sum S, Al and O along field: 30.082 1/a^3
Site sum S, Al and O across field: -15.041 1/a^3
Site sum S, La and O, offset across field: -8.668 1/a^3
Site sum S, La and O, other two: 4.334 1/a^3
Lowest eigenvalue of M: 0.0132 1/A^3
Effective polarisability, site fields: 14.64 A^3
x with site fields: 1.127
Lowest eigenvalue with Lorentz term: -0.0106 1/A^3
Formal permittivity, unstable lattice: -25.6
```
